\subsection*{What the light measures}

\textbf{Student.} Close to a liquid--gas critical point the structure factor is supposed to be a Lorentzian in the wave number, and the pair correlation an exponential divided by the distance. What do I have to assume to get that?

\textbf{Lecturer.} Take a classical one-component fluid in equilibrium, in a single homogeneous and isotropic phase at temperature $T$ and number density $\rho$. Use the grand canonical ensemble and let the volume tend to infinity. The mean density of ordered pairs of distinct particles a distance $r$ apart is $\rho^2g(r)$. The total correlation function is $h=g-1$, which we take to be absolutely integrable above the critical temperature $T_c$. For a function of $r=|\mathbf r|$ our Fourier convention is
\begin{equation}\label{eq:ft}
\hat f(k)=\int f(r)\,e^{-i\mathbf k\cdot\mathbf r}\,d^3r=4\pi\int_0^\infty r^2f(r)\,\frac{\sin kr}{kr}\,dr ,
\end{equation}
with the inverse
\begin{equation}\label{eq:inv}
f(r)=\frac{1}{2\pi^2r}\int_0^\infty k\sin(kr)\,\hat f(k)\,dk .
\end{equation}
The radial forms follow because the average of the plane wave over directions is $\int_0^1\cos(kru)\,du=\sin(kr)/(kr)$.

Write the density fluctuation as $\delta\rho(\mathbf r)=\sum_j\delta(\mathbf r-\mathbf r_j)-\rho$. In the product of two such sums, the terms with the same particle give a delta function and those with distinct particles give $\rho^2g$. Hence $\langle\delta\rho(\mathbf r)\,\delta\rho(\mathbf 0)\rangle=\rho\,\delta(\mathbf r)+\rho^2h(r)$. Transforming this and dividing by $\rho$ gives the static structure factor,
\begin{equation}\label{eq:S}
S(k)\equiv\frac{\langle|\delta\rho_{\mathbf k}|^2\rangle}{\langle N\rangle}=1+\rho\hat h(k),
\end{equation}
where $\delta\rho_{\mathbf k}$ is the transform of $\delta\rho$ and $N$ is the number of particles.

\textbf{Student.} A detector records intensity, not density fluctuations. How does $S$ get into the signal?

\textbf{Lecturer.} Assume single scattering by identical, isotropically polarizable point particles in a medium of mean refractive index $n$. Let the light have vacuum wavelength $\lambda$ and be polarized perpendicular to the scattering plane. Each particle then sends out a wave whose amplitude is independent of the scattering angle $\theta$ and whose phase factor is $e^{-i\mathbf k\cdot\mathbf r_j}$. Here $\mathbf k$ is the outgoing wave vector minus the incoming one. Both have length $2\pi n/\lambda$, so
\begin{equation}\label{eq:k}
k=\frac{4\pi n}{\lambda}\sin\frac{\theta}{2}.
\end{equation}
Away from the forward direction the sum of the phase factors is $\delta\rho_{\mathbf k}$. The mean intensity from a fixed scattering volume is therefore $I=KS(k)$, with $K$ independent of the angle.

\textbf{Student.} None of this mentions a critical point.

\textbf{Lecturer.} It enters at $k=0$, where $\delta\rho_{\mathbf k}=N-\langle N\rangle$. Differentiating the grand canonical average of $N$ with respect to the chemical potential $\mu$ gives $\langle(N-\langle N\rangle)^2\rangle=k_BT\,\partial\langle N\rangle/\partial\mu$. At fixed temperature the Gibbs--Duhem relation for the pressure is $dp=\rho\,d\mu$. Thus $(\partial\rho/\partial\mu)_T=\rho^2\chi_T$, where $\chi_T=\rho^{-1}(\partial\rho/\partial p)_T$ is the isothermal compressibility, and
\begin{equation}\label{eq:comp}
S_0\equiv S(0)=\rho k_BT\chi_T .
\end{equation}
We approach the critical point from above at the critical density. There $(\partial p/\partial\rho)_T$ tends to zero, so $S_0$ diverges.

\subsection*{The direct correlation function}

\textbf{Student.} Then why not expand $\hat h$ in powers of $k$ and be done?

\textbf{Lecturer.} Its Taylor coefficients are moments of $h$, and the zeroth one, $\hat h(0)=(S_0-1)/\rho$, already diverges. We introduce instead the direct correlation function $c$ through the Ornstein--Zernike relation,
\begin{equation}\label{eq:OZ}
h(r)=c(r)+\rho\int c(|\mathbf r-\mathbf r'|)\,h(r')\,d^3r' .
\end{equation}
By the convolution theorem $\hat h=\hat c+\rho\hat c\hat h$. We take $S(k)>0$ for real $k$, so this has the solution $\hat c=\hat h/S$. Since $\rho\hat h=S-1$, we have $\rho\hat c=1-1/S$, or
\begin{equation}\label{eq:D}
D(k)\equiv1-\rho\hat c(k)=\frac{1}{S(k)} .
\end{equation}
The divergence of $S_0$ has become the finite statement $\rho\hat c(0)\to1$.

\textbf{Student.} But Eq.~\eqref{eq:OZ} is a definition. You cannot get a line shape out of a definition.

\textbf{Lecturer.} The line shape comes from three premises about $c$.
\begin{itemize}
\item[(A)] The function $c(r)$ vanishes beyond a distance $a$ that is independent of $T$, and it converges uniformly to a bounded function as $T\to T_c$.
\item[(B)] The quantity
\begin{equation}\label{eq:R}
R^2\equiv\frac{\rho}{6}\int r^2c(r)\,d^3r
\end{equation}
has a positive limit as $T\to T_c$.
\item[(C)] The limit $D_c(k)$ of $D(k)$ has no real zero other than $k=0$. In other words, $S$ stays finite at every nonzero wave number.
\end{itemize}
From here on, $T$ is close enough to $T_c$ that $R^2>0$.

\textbf{Student.} Doesn't (A) follow from $\rho\hat c(0)\to1$?

\textbf{Lecturer.} No. That limit fixes one integral of $c$ and puts no bound on its range or on its higher moments. Premise (A) is an independent assumption, and everything we derive is conditional on it.

\subsection*{The Lorentzian}

\textbf{Student.} Then expand $\hat c$, but keep the remainder. I want to see what gets dropped.

\textbf{Lecturer.} Taylor's theorem gives $|\cos y-1+y^2/2|\le y^4/24$ for real $y$. Put $y=xu$ and integrate over $u$ from 0 to 1:
\begin{equation}\label{eq:sinc}
\left|\frac{\sin x}{x}-1+\frac{x^2}{6}\right|\le\frac{x^4}{120}.
\end{equation}
Use this with $x=kr$ in the transform \eqref{eq:ft} of $c$, and insert the result in Eq.~\eqref{eq:D}. The constant term is $1-\rho\hat c(0)=1/S_0$. The quadratic term carries two minus signs, one from the sine and one from $1-\rho\hat c$, so it equals $+R^2k^2$. Therefore
\begin{equation}\label{eq:exp}
\frac{1}{S(k)}=\frac{1}{S_0}+R^2k^2+E(k),\qquad|E(k)|\le Mk^4,
\end{equation}
where $M=(\rho/120)\int r^4|c(r)|\,d^3r$. By (A), $M$ stays bounded as $T\to T_c$. Dropping $E$ and taking the reciprocal gives the Ornstein--Zernike form, which I label L for Lorentzian:
\begin{equation}\label{eq:L}
S_L(k)=\frac{S_0}{1+k^2\xi^2},\qquad\xi^2=R^2S_0 .
\end{equation}
This defines the correlation length $\xi$. The Lorentzian falls to half its height at $k=1/\xi$, and by (B) the length $\xi$ diverges as $\sqrt{S_0}$.

\textbf{Student.} You expanded in $k$, so surely $k\xi$ has to be small. Then your Lorentzian says no more than the parabola $S_0(1-k^2\xi^2)$.

\textbf{Lecturer.} Work out the relative error. Equation~\eqref{eq:exp} reads $1/S=1/S_L+E$. Multiply by $S_L$ and use $1/S_L\ge R^2k^2$:
\begin{equation}\label{eq:bound}
\left|\frac{S_L(k)}{S(k)}-1\right|=|E(k)|\,S_L(k)\le\frac{Mk^2}{R^2}.
\end{equation}
The right side does not contain $\xi$. The condition for a small error is $k\ll R/\sqrt M$, and this scale stays away from zero while $1/\xi$ tends to zero. Close enough to $T_c$ the condition therefore admits $k\xi\gg1$, where $S_L$ approaches $1/(R^2k^2)$ and the parabola would be negative.

\subsection*{Back to real space}

\textbf{Student.} And how do I get $h(r)$ from that?

\textbf{Lecturer.} First find a candidate. Equation~\eqref{eq:ft}, applied to $e^{-r/\xi}/(4\pi r)$, gives
\begin{equation}\label{eq:yuk}
\frac1k\int_0^\infty e^{-r/\xi}\sin kr\,dr=\frac1k\,\mathrm{Im}\,\frac{1}{\xi^{-1}-ik}=\frac{1}{k^2+\xi^{-2}} .
\end{equation}
Now $S_L=R^{-2}/(k^2+\xi^{-2})$ and $\rho\hat h=S-1$. The constant $-1$ transforms to a delta function at the origin, so for $r>0$ the Lorentzian corresponds to
\begin{equation}\label{eq:hL}
h_L(r)=\frac{e^{-r/\xi}}{4\pi\rho R^2\,r}.
\end{equation}

\textbf{Student.} I don't accept that as a proof. The inverse transform runs over all $k$, and you have used the Lorentzian where your own bound is useless.

\textbf{Lecturer.} To prove it we must invert the full function. We do so by contour integration, which requires the zeros of $D$ for complex $k$. By (A),
\begin{equation}\label{eq:kc}
k\hat c(k)=4\pi\int_0^a r\,c(r)\sin kr\,dr ,
\end{equation}
so $D$ is an even entire function, with the series
\begin{equation}\label{eq:series}
D(k)=\frac1{S_0}+R^2k^2-Qk^4+\dots,\qquad Q=\frac{\rho}{120}\int r^4c(r)\,d^3r .
\end{equation}
In any horizontal strip of finite width the integral \eqref{eq:kc} is bounded. Hence $D\to1$ at both ends of the strip, and the same holds for $D_c$. Premise (A) also makes $D$ converge uniformly to $D_c$ in the strip.

Zeros of an entire function that is not identically zero are isolated, so $D_c$ has finitely many in the strip. By (B) the zero at the origin is double, and by (C) no other lies on the real axis. We can therefore choose $b>0$ such that $|\mathrm{Im}\,k|\le b$ contains no further zero of $D_c$. Rouch\'e's theorem then says that, for $T$ close enough to $T_c$, $D$ has two zeros in this strip. On the edges of the strip, $|D|$ has a positive lower bound independent of $T$.

\textbf{Student.} Two zeros, but where? If they had a real part, $h$ would oscillate.

\textbf{Lecturer.} Try $k=\pm i\kappa$. Setting the series \eqref{eq:series} to zero and dividing by $R^2$ gives
\begin{equation}\label{eq:kapeq}
\frac{1}{\xi^2}=\kappa^2+\frac{Q}{R^2}\,\kappa^4+O(\kappa^6).
\end{equation}
For small real $\kappa$ the right side is real and rises from zero, so for large $\xi$ there is a small positive solution. That accounts for both zeros, and they are purely imaginary. Substituting the first approximation $\kappa^2=\xi^{-2}$ in the quartic term and taking the square root, we find
\begin{equation}\label{eq:kappa}
\kappa\xi=1-\frac{Q}{2R^2\xi^2}+O(\xi^{-4}).
\end{equation}

Next write $\hat h=\hat c/D=\hat c+\rho\hat c^{\,2}/D$. The first term transforms back to $c(r)$, which vanishes for $r>a$. The second is even in $k$, so Eq.~\eqref{eq:inv} can be extended over the whole real axis:
\begin{equation}\label{eq:contour}
h(r)=\frac{1}{4\pi^2ir}\int_{-\infty}^{\infty}k\,e^{ikr}\,\frac{\rho\,\hat c(k)^2}{D(k)}\,dk,\qquad r>a .
\end{equation}
Move the path up to the line $\mathrm{Im}\,k=b$, passing the simple pole at $i\kappa$.

\textbf{Student.} What lets you discard the ends of the path, and how large is the integral along the new line?

\textbf{Lecturer.} The factor $k\hat c^{\,2}=(k\hat c)^2/k$ tends to zero at the ends of the strip, so the vertical pieces vanish. On the new line, Eq.~\eqref{eq:kc} makes $k\hat c$ the one-dimensional Fourier transform of a bounded function on $[-a,a]$. It is therefore square integrable, by Plancherel's theorem. On that line we also have $|k|\ge b$, $|e^{ikr}|=e^{-br}$ and the lower bound on $|D|$. So the line contributes at most a constant times $e^{-br}/r$ to $h$, with a constant independent of $T$.

At the pole $\rho\hat c=1$, and the residue of the integrand is $i\kappa\,e^{-\kappa r}/[\rho D'(i\kappa)]$. Multiplying by $2\pi i$ and by the prefactor in Eq.~\eqref{eq:contour} gives
\begin{equation}\label{eq:pole}
h(r)=\frac{e^{-\kappa r}}{4\pi\rho R_\kappa^2\,r}+O\!\left(\frac{e^{-br}}{r}\right),
\end{equation}
where, by differentiating the series \eqref{eq:series},
\begin{equation}\label{eq:Rk}
R_\kappa^2\equiv\frac{D'(i\kappa)}{2i\kappa}=R^2+2Q\kappa^2+O(\kappa^4).
\end{equation}

\textbf{Student.} That differs from Eq.~\eqref{eq:hL} in both the decay length and the amplitude.

\textbf{Lecturer.} At fixed temperature the decay length is indeed $1/\kappa$. But Eqs.~\eqref{eq:kappa} and \eqref{eq:Rk} show that both relative differences are of order $\xi^{-2}$. Divide Eq.~\eqref{eq:pole} by Eq.~\eqref{eq:hL}:
\begin{equation}\label{eq:ratio}
\frac{h(r)}{h_L(r)}=\frac{R^2}{R_\kappa^2}\,e^{(1-\kappa\xi)r/\xi}+O\!\left(e^{-(b-1/\xi)r}\right).
\end{equation}
Let $T\to T_c$ with $r/\xi$ held at any positive value. The first term tends to one and the second to zero. In this limit, under premises (A) to (C),
\begin{equation}\label{eq:final}
h(r)\sim\frac{e^{-r/\xi}}{4\pi\rho R^2\,r},\qquad\xi^2=R^2\rho k_BT\chi_T .
\end{equation}

\textbf{Student.} Its amplitude stays finite at the critical point. How can it produce an infinite compressibility?

\textbf{Lecturer.} Through its range. Integration gives
\begin{equation}\label{eq:sum}
\rho\int h_L\,d^3r=\frac{1}{R^2}\int_0^\infty r\,e^{-r/\xi}\,dr=\frac{\xi^2}{R^2}=S_0 .
\end{equation}
Equation~\eqref{eq:S} requires $S_0-1$, and the difference is the delta function that we set aside at the origin.

\subsection*{A model for carbon dioxide}

\textbf{Student.} Suppose I scatter light from carbon dioxide 0.1 K above $T_c$. I don't know $K$, so how do I find $\xi$, and how large is the effect?

\textbf{Lecturer.} By Eq.~\eqref{eq:L}, the product $I\,(1+k^2\xi^2)$ is the same at all angles. Equating it at two wave numbers $k_1$ and $k_2$ eliminates $K$:
\begin{equation}\label{eq:fit}
\xi^2=\frac{I_1/I_2-1}{k_2^2-(I_1/I_2)\,k_1^2}.
\end{equation}
For numbers, represent the gas by a model fluid with assumed round parameters: $T_c=300$ K, $\rho=6$ nm$^{-3}$, $a=0.6$ nm and $n=1.1$. Assume also the direct correlation function
\begin{equation}\label{eq:model}
\rho\,c(r)=\frac{3}{4\pi a^3}\,\frac{T_c}{T}\quad(r\le a),\qquad c(r)=0\quad(r>a).
\end{equation}
All the values that follow belong to this model and are not measured properties of carbon dioxide. Equation~\eqref{eq:ft} gives
\begin{equation}\label{eq:Dmodel}
D(k)=1-\frac{T_c}{T}\,\frac{3(\sin ka-ka\cos ka)}{(ka)^3}.
\end{equation}
The moments are $\rho\int r^mc\,d^3r=3a^mT_c/[(m+3)T]$, so
\begin{equation}\label{eq:moments}
S_0=\frac{T}{T-T_c},\qquad R^2=\frac{a^2T_c}{10\,T},\qquad Q=M=\frac{a^4T_c}{280\,T},
\end{equation}
and therefore
\begin{equation}\label{eq:ximodel}
\xi=a\sqrt{\frac{T_c}{10\,(T-T_c)}}.
\end{equation}

\textbf{Student.} Does this model satisfy your own premises?

\textbf{Lecturer.} Premise (A) holds by construction, and (B) holds because $R^2\to a^2/10$. At $T_c$, $\rho\hat c(k)$ is the average of $\sin(kr)/(kr)$ over a ball of radius $a$. This average is less than one for real $k\ne0$, which is (C).

At $T-T_c=0.1$ K we get $S_0=3001$, $R=0.190$ nm and $\xi=10.4$ nm, which is 17.3 times the range of $c$. For light of vacuum wavelength 500 nm, Eqs.~\eqref{eq:k} and \eqref{eq:L} give:
\begin{center}
\begin{tabular}{cccc}
$\theta$ (degrees) & $1/k$ (nm) & $k\xi$ & $S_L/S_0$ \\
\hline
30 & 140 & 0.074 & 0.995 \\
90 & 51.2 & 0.203 & 0.960 \\
150 & 37.4 & 0.278 & 0.928
\end{tabular}
\end{center}
The intensity at the smallest angle is 1.071 times that at the largest. If you compute this ratio from the unexpanded Eq.~\eqref{eq:Dmodel} and put it into Eq.~\eqref{eq:fit}, you recover $\xi=10.4$ nm.

\textbf{Student.} And how large are the terms you dropped?

\textbf{Lecturer.} The bound \eqref{eq:bound} becomes $k^2a^2/28$, which is 9.2 parts per million at the largest angle. Comparison with Eq.~\eqref{eq:Dmodel} gives an actual error of 0.7 parts per million there. Solving $D(i\kappa)=0$ numerically gives $1-\kappa\xi$ as 59.5 parts per million, against 59.5 from the term $a^2/(56\xi^2)$ of Eq.~\eqref{eq:kappa}. Finally, at $r=\xi$, numerical integration of Eq.~\eqref{eq:contour} gives $h=0.01304$, and the Ornstein--Zernike form \eqref{eq:final} gives $0.01305$.